**Symmetry and mass axes of the Q valley in monolayer MoS2**

The program tests that time reversal combined with the vertical mirror \(x\to-x\) aligns the mass axes of a nondegenerate Q valley with the \(\Gamma\)-K line. Here \(x\) runs along \(\Gamma\)-K, \(y\) across it, \(E_{ij}\) are second derivatives of the band energy, and \(m_0\) is the free-electron mass. The three-orbital model uses rough, rounded parameters. The program asserts the symmetry relations of the Hamiltonian, the agreement of finite differences with second-order perturbation theory, and the vanishing of \(E_{xy}\) on the line but not at a point off it. It also asserts that the result carries over to all six valleys. The output gives masses of 0.762 \(m_0\) parallel and 1.495 \(m_0\) perpendicular to the line. Breaking time reversal with a circulating-current hopping, or the mirror with shear strain, moves the minimum off the line and turns the axes, while uniaxial strain along \(x\) leaves them fixed for this valley.

## Numerical check

```python
# Result under test: in monolayer 2H-MoS2 a nondegenerate valley Q on the line
# Gamma-K has mass axes parallel and perpendicular to that line, because time
# reversal times the vertical mirror x -> -x maps (kx, ky) to (kx, -ky).
# Symbols: a lattice constant (nm), k wave vector (1/nm), energies in eV,
# x axis = zigzag direction = Gamma-K, y axis = projected Mo-S bond.
# Orbital order: d_z2, d_xy, d_x2-y2 on Mo. spin = +1 or -1 labels s_z.
# Model parameters are rough, rounded values of the size of published fits.
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

HB2M = const.hbar**2 / const.m_e / const.e * 1e18   # hbar^2/m0 in eV nm^2
KT = const.k * 300.0 / const.e                      # eV
a = 0.32
soc = 0.07
onsite = np.diag([0.68, 1.71, 1.71]).astype(complex)
shell1 = np.array([[-0.15, -0.11, 0.51], [0.11, 0.09, 0.16], [0.51, -0.16, 0.07]])
shell2 = np.array([[0.06, 0, -0.27], [0, 0.17, 0], [0.08, 0, -0.03]])
shell3 = np.array([[-0.04, 0.05, 0], [-0.05, 0.27, -0.18], [0, 0.18, -0.15]])
Lz = np.array([[0, 0, 0], [0, 0, 2j], [0, -2j, 0]])
mirror_orb = np.diag([1.0, -1.0, 1.0])
hop_exponent = 3.0


def rotation(t):
    return np.array([[np.cos(t), -np.sin(t)], [np.sin(t), np.cos(t)]])


def orbital_rotation(t):
    c, s = np.cos(2 * t), np.sin(2 * t)
    return np.array([[1, 0, 0], [0, c, s], [0, -s, c]])


def build(strain=np.zeros((2, 2)), current=0.0):
    """List of (R, hopping matrix); current adds an imaginary d_z2 hopping."""
    loop = np.zeros((3, 3), complex)
    loop[0, 0] = 1j * current
    seeds = [(np.array([a, 0.0]), shell1.astype(complex)),
             (np.array([0.0, np.sqrt(3) * a]), shell2 + loop),
             (np.array([2 * a, 0.0]), shell3.astype(complex))]
    hops = [(np.zeros(2), onsite)]
    for R0, E0 in seeds:
        for n in range(3):
            t = 2 * np.pi * n / 3
            R, D = rotation(t) @ R0, orbital_rotation(t)
            stretch = R @ strain @ R / (R @ R)
            E = D @ E0 @ D.T * (1 - hop_exponent * stretch)
            R = R + strain @ R
            hops += [(R, E), (-R, E.conj().T)]
    return hops


def ham(k, hops, spin, deriv=()):
    """Bloch Hamiltonian of one spin, or its k derivative along axes deriv."""
    H = np.zeros((3, 3), complex)
    for R, E in hops:
        factor = np.exp(1j * np.dot(k, R))
        for i in deriv:
            factor = factor * 1j * R[i]
        H += factor * E
    return H if deriv else H + 0.5 * soc * spin * Lz


def energy(k, hops, spin):
    return np.linalg.eigvalsh(ham(k, hops, spin))[1]   # conduction band


def gradient(k, hops, spin, h=0.02):
    e = np.eye(2) * h
    return np.array([(energy(k + e[i], hops, spin) - energy(k - e[i], hops, spin))
                     / (2 * h) for i in range(2)])


def hessian(k, hops, spin, h=0.02):
    e = np.eye(2) * h
    f = lambda q: energy(k + q, hops, spin)
    H = np.zeros((2, 2))
    for i in range(2):
        H[i, i] = (f(e[i]) - 2 * f(0 * e[i]) + f(-e[i])) / h**2
    H[0, 1] = H[1, 0] = (f(e[0] + e[1]) - f(e[0] - e[1])
                         - f(e[1] - e[0]) + f(-e[0] - e[1])) / (4 * h**2)
    return H


def relax(k, hops, spin):
    k = np.array(k, float)
    for _ in range(40):
        step = np.linalg.solve(hessian(k, hops, spin), gradient(k, hops, spin))
        k = k - step
        if np.linalg.norm(step) < 1e-10:
            break
    assert np.linalg.norm(gradient(k, hops, spin)) < 1e-8
    assert np.all(np.linalg.eigvalsh(hessian(k, hops, spin)) > 0)
    return k


def tilt(H):
    """Angle in degrees between the mass axes and the x, y axes."""
    return np.degrees(0.5 * np.arctan(2 * H[0, 1] / (H[0, 0] - H[1, 1])))


# Atomic structure: which reflections map the sulfur sublattice on itself?
lattice = np.array([[a, 0], [a / 2, np.sqrt(3) * a / 2]]).T
sulfur = np.array([0, a / np.sqrt(3)])


def is_symmetry(reflection):
    shift = np.linalg.solve(lattice, reflection @ sulfur - sulfur)
    return np.allclose(shift, np.round(shift), atol=1e-9)


assert is_symmetry(np.diag([-1, 1])) and not is_symmetry(np.diag([1, -1]))
K = np.array([4 * np.pi / (3 * a), 0.0])
phases = [np.exp(1j * K @ rotation(2 * np.pi * n / 3) @ [a, 0]) for n in range(3)]
assert np.allclose(phases, phases[0]) and abs(phases[0] - 1) > 0.1

# Operator relations with spin, at a general k
base = build()
sx, sy, sz = (np.array(m, complex) for m in
              ([[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]))


def ham_spinful(k):
    return (np.kron(np.eye(2), ham(k, base, 0))
            + 0.5 * soc * np.kron(sz, Lz))


UM = np.kron(-1j * sx, mirror_orb)
UT = np.kron(1j * sy, np.eye(3))
UA = UT @ UM.conj()
kg = np.array([5.1, 1.7])
Hg = ham_spinful(kg)
assert np.allclose(UM @ Hg @ UM.conj().T, ham_spinful(kg * [-1, 1]))
assert np.allclose(UT @ Hg.conj() @ UT.conj().T, ham_spinful(-kg))
assert np.allclose(UA @ Hg.conj() @ UA.conj().T, ham_spinful(kg * [1, -1]))
assert np.allclose(UA, np.kron(1j * sz, mirror_orb))
assert np.allclose(UA @ UA.conj(), np.eye(6))
assert np.allclose(UT @ UT.conj(), -np.eye(6))

# Locate Q: search on the line for each spin, then free relaxation off the line
found = {}
for s in (1, -1):
    r = minimize_scalar(lambda x: energy(x * K, base, s), bounds=(0.35, 0.70),
                        method="bounded", options={"xatol": 1e-9})
    assert 0.36 < r.x < 0.69
    found[s] = (r.fun, r.x)
spin = min(found, key=lambda s: found[s][0])
Q = relax(found[spin][1] * K + np.array([0.0, 0.2]), base, spin)
assert abs(Q[1]) < 1e-7 and abs(Q[0] / K[0] - found[spin][1]) < 1e-4
EQ = energy(Q, base, spin)
split = energy(Q, base, -spin) - EQ
assert split > 1e-3
assert abs(energy(-Q, base, spin) - EQ) > 1e-3          # one spin: k and -k differ
assert abs(energy(-Q, base, -spin) - EQ) < 1e-10        # time reversal
assert abs(energy(kg, base, spin) - energy(kg * [1, -1], base, spin)) < 1e-10

# Mass tensor by finite differences and by the second-order perturbation sum
Hess = hessian(Q, base, spin)
fine = hessian(Q, base, spin, h=0.01)
vals, vecs = np.linalg.eigh(ham(Q, base, spin))
vel = [vecs.conj().T @ ham(Q, base, spin, (i,)) @ vecs for i in range(2)]
pert = np.zeros((2, 2))
for i in range(2):
    for j in range(2):
        second = vecs.conj().T @ ham(Q, base, spin, (i, j)) @ vecs
        pert[i, j] = second[1, 1].real + 2 * sum(
            (vel[i][1, m] * vel[j][m, 1]).real / (vals[1] - vals[m]) for m in (0, 2))
assert np.allclose(Hess, pert, atol=1e-3 * np.max(np.abs(pert)))
assert abs(Hess[0, 1]) < 1e-8 and abs(pert[0, 1]) < 1e-7
m_par, m_perp = HB2M / Hess[0, 0], HB2M / Hess[1, 1]
assert m_par > 0 and m_perp > 0 and abs(m_par / m_perp - 1) > 0.02
shift_par = HB2M / fine[0, 0] - m_par
shift_perp = HB2M / fine[1, 1] - m_perp
assert max(abs(shift_par / m_par), abs(shift_perp / m_perp)) < 1e-3

# Real basis on the line: x velocities real, y velocities imaginary
to_real = np.diag([1, 1j, 1])
line_H = to_real.conj().T @ ham(Q * [1, 0], base, spin) @ to_real
vx = to_real.conj().T @ ham(Q * [1, 0], base, spin, (0,)) @ to_real
vy = to_real.conj().T @ ham(Q * [1, 0], base, spin, (1,)) @ to_real
assert max(np.abs(line_H.imag).max(), np.abs(vx.imag).max(),
           np.abs(vy.real).max()) < 1e-12
assert np.abs(vy.imag).max() > 1e-3

# The mixed derivative vanishes on the line, not away from it
off_line = hessian(Q + np.array([0.0, 1.0]), base, spin)
assert abs(off_line[0, 1]) > 1e-5
assert abs(hessian(0.8 * Q * [1, 0], base, spin)[0, 1]) < 1e-8

# All six valleys, with alternating spin
total = np.zeros((2, 2))
for n in range(6):
    Rn = rotation(n * np.pi / 3)
    Hn = hessian(Rn @ Q, base, spin * (-1)**n)
    assert np.allclose(Rn.T @ Hn @ Rn, Hess, atol=1e-4 * np.max(np.abs(Hess)))
    total += Hn / 6
m_cond = HB2M / total[0, 0]
assert abs(total[0, 1]) < 1e-5 and abs(total[0, 0] - total[1, 1]) < 1e-4
assert abs(m_cond - 2 * m_par * m_perp / (m_par + m_perp)) < 1e-3 * m_cond

# Break time reversal but keep the mirror
loop_t = 0.01
loop = build(current=loop_t)
assert np.allclose(mirror_orb @ ham(kg, loop, 1) @ mirror_orb,
                   ham(kg * [-1, 1], loop, -1))
assert not np.allclose(ham(kg, loop, 1).conj(), ham(-kg, loop, -1))
Q_loop = relax(Q, loop, spin)
tilt_loop = tilt(hessian(Q_loop, loop, spin))
assert abs(Q_loop[1]) > 1e-3 and abs(tilt_loop) > 1e-2

# Break the mirror but keep time reversal (shear); keep both (uniaxial)
eps = 0.01
shear = build(strain=np.array([[0, eps], [eps, 0]]))
uni = build(strain=np.array([[eps, 0], [0, 0]]))
assert np.allclose(ham(kg, shear, 1).conj(), ham(-kg, shear, -1))
Q_shear, Q_uni = relax(Q, shear, spin), relax(Q, uni, spin)
tilt_shear = tilt(hessian(Q_shear, shear, spin))
tilt_uni = tilt(hessian(Q_uni, uni, spin))
assert abs(tilt_shear) > 1e-2 and abs(tilt_uni) < 1e-4 and abs(Q_uni[1]) < 1e-7

# Neglected effects at 300 K
q_par, q_perp = np.sqrt(2 * KT * m_par / HB2M), np.sqrt(2 * KT * m_perp / HB2M)
rise = lambda dx, dy: energy(Q + np.array([dx, dy]), base, spin) - EQ
up, down = rise(q_par, 0), rise(-q_par, 0)
side, other_side = rise(0, q_perp), rise(0, -q_perp)
assert abs(side - other_side) < 1e-8 and abs(up - down) > 1e-6
EK = min(energy(K, base, s) for s in (1, -1))
weight_K = 0.0
for s in (1, -1):
    HK = hessian(K, base, s)
    assert np.all(np.linalg.eigvalsh(HK) > 0)
    weight_K += 2 * HB2M / np.sqrt(np.linalg.det(HK)) * np.exp(
        -(energy(K, base, s) - EK) / KT)
Q_up = relax(found[-spin][1] * K, base, -spin)
H_up = hessian(Q_up, base, -spin)
weight_Q = 6 * np.sqrt(m_par * m_perp) * np.exp(-(EQ - EK) / KT)
weight_Q += 6 * HB2M / np.sqrt(np.linalg.det(H_up)) * np.exp(
    -(energy(Q_up, base, -spin) - EK) / KT)
share_Q = weight_Q / (weight_Q + weight_K)

print(f"lattice constant a = {a:.2f} nm")
print(f"atomic spin-orbit parameter = {soc:.2f} eV")
print("on-site energies (z2, xy, x2-y2) =", np.diag(onsite).real, "eV")
for name, M in (("(a,0)", shell1), ("(0,sqrt3 a)", shell2), ("(2a,0)", shell3)):
    print(f"hopping at R={name}, rows, eV:", M.tolist())
print(f"K point: kx = {K[0]:.4f} 1/nm")
print(f"Q point: kx = {Q[0]:.4f} 1/nm, |ky| below 1e-7 1/nm")
print(f"Q position as fraction of Gamma-K = {Q[0] / K[0]:.4f}")
print(f"spin label s_z of lower band at this Q = {spin:+d}")
print(f"band energy at Q = {EQ:.4f} eV")
print(f"E_xx at Q = {Hess[0, 0]:.5f} eV nm^2")
print(f"E_yy at Q = {Hess[1, 1]:.5f} eV nm^2")
print(f"|E_xy| at Q = {abs(Hess[0, 1]):.1e} eV nm^2 (rounding level)")
print(f"E_xx, E_yy from perturbation sum = {pert[0, 0]:.5f}, {pert[1, 1]:.5f} eV nm^2")
print(f"E_xy at 1 1/nm off the line = {off_line[0, 1]:.5f} eV nm^2")
print(f"hbar^2/m0 = {HB2M:.5f} eV nm^2")
print(f"mass parallel to Gamma-K = {m_par:.3f} m0")
print(f"mass perpendicular to Gamma-K = {m_perp:.3f} m0")
print(f"mass shifts on halving step = {shift_par:.1e}, {shift_perp:.1e} m0")
print(f"six-valley conductivity mass, lower spin branch only = {m_cond:.3f} m0")
print(f"spin splitting at Q = {1e3 * split:.1f} meV")
print(f"Q above K by = {1e3 * (EQ - EK):.1f} meV")
print(f"thermal energy at 300 K = {1e3 * KT:.2f} meV")
print(f"share of electrons in Q valleys, 300 K, dilute = {share_Q:.2e}")
print(f"thermal q parallel, perpendicular = {q_par:.3f}, {q_perp:.3f} 1/nm")
print(f"true rise/parabola at +q parallel (towards K) = {up / KT:.3f}")
print(f"true rise/parabola at -q parallel (towards Gamma) = {down / KT:.3f}")
print(f"true rise/parabola at +-q perpendicular = {side / KT:.3f}")
print(f"loop-current hopping (time reversal broken) = {loop_t:.3f} eV")
print(f"  minimum leaves line by ky = {Q_loop[1]:.4f} 1/nm")
print(f"  mass axes turn by = {tilt_loop:.3f} degrees")
print(f"strain component = {eps:.3f}, hopping exponent = {hop_exponent:.1f}")
print(f"  shear eps_xy: minimum at ky = {Q_shear[1]:.4f} 1/nm")
print(f"  shear eps_xy: mass axes turn by = {tilt_shear:.3f} degrees")
print(f"  uniaxial eps_xx: |turn| = {abs(tilt_uni):.1e} degrees")
print("OK")
```

Printed output:

```
lattice constant a = 0.32 nm
atomic spin-orbit parameter = 0.07 eV
on-site energies (z2, xy, x2-y2) = [0.68 1.71 1.71] eV
hopping at R=(a,0), rows, eV: [[-0.15, -0.11, 0.51], [0.11, 0.09, 0.16], [0.51, -0.16, 0.07]]
hopping at R=(0,sqrt3 a), rows, eV: [[0.06, 0.0, -0.27], [0.0, 0.17, 0.0], [0.08, 0.0, -0.03]]
hopping at R=(2a,0), rows, eV: [[-0.04, 0.05, 0.0], [-0.05, 0.27, -0.18], [0.0, 0.18, -0.15]]
K point: kx = 13.0900 1/nm
Q point: kx = 6.1951 1/nm, |ky| below 1e-7 1/nm
Q position as fraction of Gamma-K = 0.4733
spin label s_z of lower band at this Q = +1
band energy at Q = 1.8239 eV
E_xx at Q = 0.09996 eV nm^2
E_yy at Q = 0.05096 eV nm^2
|E_xy| at Q = 1.1e-12 eV nm^2 (rounding level)
E_xx, E_yy from perturbation sum = 0.09996, 0.05096 eV nm^2
E_xy at 1 1/nm off the line = -0.02459 eV nm^2
hbar^2/m0 = 0.07620 eV nm^2
mass parallel to Gamma-K = 0.762 m0
mass perpendicular to Gamma-K = 1.495 m0
mass shifts on halving step = -2.2e-06, 8.3e-06 m0
six-valley conductivity mass, lower spin branch only = 1.010 m0
spin splitting at Q = 58.4 meV
Q above K by = 213.9 meV
thermal energy at 300 K = 25.85 meV
share of electrons in Q valleys, 300 K, dilute = 1.10e-03
thermal q parallel, perpendicular = 0.719, 1.007 1/nm
true rise/parabola at +q parallel (towards K) = 0.997
true rise/parabola at -q parallel (towards Gamma) = 0.993
true rise/parabola at +-q perpendicular = 1.016
loop-current hopping (time reversal broken) = 0.010 eV
  minimum leaves line by ky = 0.1348 1/nm
  mass axes turn by = -5.714 degrees
strain component = 0.010, hopping exponent = 3.0
  shear eps_xy: minimum at ky = -0.1338 1/nm
  shear eps_xy: mass axes turn by = -1.773 degrees
  uniaxial eps_xx: |turn| = 4.8e-10 degrees
OK
```
